# Logarithmic thermal displacement and lost positional order in two-dimensional crystals: a numerical check

```python
# RESULT UNDER TEST
# In a flat harmonic 2D crystal at temperature T > 0 the in-plane mean-square
# displacement grows with sample size L as
#   <u^2> = (tau/2 pi) S ln(L/a) + constant,  S = 1/mu + 1/(lambda + 2 mu),
# and the positional correlation at reciprocal vector G decays as R^(-eta),
#   eta = tau G^2 S/(4 pi).
# tau = k_B T, lambda and mu = 2D Lame constants, a = lattice spacing.
# The test crystal is a triangular lattice of springs (stiffness "spring").
# Units in the example: eV, nm, K.
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

pi = np.pi
root3 = np.sqrt(3.0)
kB = sc.k / sc.e                       # eV/K


def hbar2_over_mass(mass_u):
    """hbar^2/M in eV nm^2 for a mass in atomic mass units."""
    return sc.hbar**2 / (mass_u * sc.atomic_mass) / sc.e * 1e18


# ---------------- chosen model parameters ----------------
a = 0.25                               # nm
spring = 2000.0                        # eV/nm^2
mass_u = 24.0                          # mass of one cell, u
temperature = 300.0                    # K
tau = kB * temperature
h2m = hbar2_over_mass(mass_u)
cell_area = root3 * a**2 / 2
mu = root3 * spring / 4
lam = mu
S = 1 / mu + 1 / (lam + 2 * mu)
slope = tau * S / (2 * pi)             # nm^2 per unit of ln L
G = 4 * pi / (root3 * a)
eta = tau * G**2 * S / (4 * pi)


def mode_variance(kappa, tau, h2m):
    """Quantum thermal variance of an oscillator of stiffness kappa."""
    energy = np.sqrt(h2m * kappa)
    zero_point = h2m / (2 * energy)
    if tau == 0:
        return zero_point
    return zero_point / np.tanh(energy / (2 * tau))


def lattice(n, along=spring, across=0.0):
    """Force matrices of an n x n periodic lattice, zero wavevector removed.
    along/across: bond stiffness parallel/perpendicular to the bond."""
    p = 2 * pi * np.arange(n) / n
    p1, p2 = p[:, None], p[None, :]
    w1 = 4 * np.sin(p1 / 2)**2 + 0 * p2
    w2 = 4 * np.sin(p2 / 2)**2 + 0 * p1
    w3 = 4 * np.sin((p2 - p1) / 2)**2
    w1, w2, w3 = (w.ravel()[1:] for w in (w1, w2, w3))
    xx = w1 + (w2 + w3) / 4
    yy = 3 * (w2 + w3) / 4
    kxx = along * xx + across * yy
    kyy = along * yy + across * xx
    kxy = (along - across) * root3 / 4 * (w2 - w3)
    det = kxx * kyy - kxy**2
    high = (kxx + kyy) / 2 + np.sqrt((kxx - kyy)**2 / 4 + kxy**2)
    return SimpleNamespace(n=n, w1=w1, total=w1 + w2 + w3, kxx=kxx, kyy=kyy,
                           kxy=kxy, det=det, high=high, low=det / high)


def classical_u2(s, tau):
    return tau * np.sum((s.kxx + s.kyy) / s.det) / s.n**2


def quantum_u2(s, tau):
    return np.sum(mode_variance(s.low, tau, h2m)
                  + mode_variance(s.high, tau, h2m)) / s.n**2


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


# ---- thermal oscillator: diagonalization on a grid (hbar = M = omega = 1)
dx = 0.2
x = np.arange(-50, 51) * dx
d = np.arange(101)[:, None] - np.arange(101)[None, :]
safe = np.where(d == 0, 1, d)
kinetic = np.where(d == 0, pi**2 / 6, (-1.0)**np.abs(d) / safe**2) / dx**2
levels, states = np.linalg.eigh(kinetic + np.diag(x**2 / 2))
weights = np.exp(-(levels - levels[0]) / 0.7)
density = states**2 @ (weights / weights.sum())
x2_grid = density @ x**2
assert close(x2_grid, mode_variance(1.0, 0.7, 1.0), 1e-6)
assert close(density @ np.cos(1.3 * x), np.exp(-1.3**2 * x2_grid / 2), 1e-6)

# ---- elastic constants: energy of actually strained bonds
bonds = a * np.array([[1, 0], [0.5, root3 / 2], [-0.5, root3 / 2]])
strain = 1e-6 * np.array([[1.0, 0.4], [0.4, -0.3]])
stretched = np.linalg.norm(bonds @ (np.eye(2) + strain), axis=1)
bond_energy = spring / 2 * np.sum((stretched - a)**2) / cell_area
elastic_energy = lam / 2 * np.trace(strain)**2 + mu * np.sum(strain**2)
assert close(bond_energy, elastic_energy, 1e-4)

# ---- mode sum against inversion of the real-space force matrix
m = 5
hessian = np.zeros((2 * m * m, 2 * m * m))
for i in range(m):
    for j in range(m):
        for (di, dj), b in zip([(1, 0), (0, 1), (-1, 1)], bonds):
            other = ((i + di) % m) * m + (j + dj) % m
            row = np.zeros(2 * m * m)
            row[2 * (i * m + j):2 * (i * m + j) + 2] -= b / a
            row[2 * other:2 * other + 2] += b / a
            hessian += spring * np.outer(row, row)
direct = tau * np.trace(np.linalg.pinv(hessian, rcond=1e-10)) / m**2
assert close(direct, classical_u2(lattice(m), tau), 1e-8)


# ---- clamped hexagon: displacement of its central atom (tau = spring = 1)
def clamped_centre(n):
    g = np.arange(-n, n + 1)
    i, j = np.meshgrid(g, g, indexing="ij")
    free = np.maximum(np.maximum(abs(i), abs(j)), abs(i + j)) < n
    index = -np.ones(i.shape, dtype=int)
    count = int(free.sum())
    index[free] = np.arange(count)
    fi, fj = i[free] + n, j[free] + n
    site = np.arange(count)
    rows, cols, vals = [], [], []
    for dof in range(2):
        rows.append(2 * site + dof)
        cols.append(2 * site + dof)
        vals.append(np.full(count, 3.0))
    for (di, dj), b in zip([(1, 0), (0, 1), (-1, 1)], bonds / a):
        for sign in (1, -1):
            other = index[fi + sign * di, fj + sign * dj]
            ok = other >= 0
            for p in range(2):
                for q in range(2):
                    rows.append(2 * site[ok] + p)
                    cols.append(2 * other[ok] + q)
                    vals.append(np.full(int(ok.sum()), -b[p] * b[q]))
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(2 * count, 2 * count)).tocsc()
    rhs = np.zeros(2 * count)
    centre = 2 * index[n, n]
    rhs[centre] = 1.0
    solution = splu(matrix, permc_spec="MMD_AT_PLUS_A").solve(rhs)
    return 2 * solution[centre]        # x and y are equal by symmetry


clamped_slope = (clamped_centre(60) - clamped_centre(30)) / np.log(2)
clamped_ratio = clamped_slope / (spring * S / (2 * pi))
assert close(clamped_ratio, 1.0, 0.01)


# ---- lattice with lambda = 6 mu: springs plus a triangle-area energy
def area_lattice_u2(n, area_stiffness):
    s = lattice(n, along=1.0)
    p = 2 * pi * np.arange(n) / n
    e1 = (np.exp(1j * p[:, None]) - 1 + 0 * p[None, :]).ravel()[1:]
    e2 = (np.exp(1j * p[None, :]) - 1 + 0 * p[:, None]).ravel()[1:]
    vx = e1 * root3 / 4
    vy = (e2 - e1 / 2) / 2
    trace = s.kxx + s.kyy + area_stiffness * (abs(vx)**2 + abs(vy)**2)
    det = s.det + area_stiffness * (s.kyy * abs(vx)**2 + s.kxx * abs(vy)**2
                                    - 2 * s.kxy * (vx.conj() * vy).real)
    return np.sum(trace / det) / n**2


unit_mu = root3 / 4
area_stiffness = 10.0
unit_lam = unit_mu + area_stiffness * (root3 / 2) / 4
area_slope = (area_lattice_u2(600, area_stiffness)
              - area_lattice_u2(300, area_stiffness)) / np.log(2)
area_formula = (1 / unit_mu + 1 / (unit_lam + 2 * unit_mu)) / (2 * pi)
assert close(unit_lam / unit_mu, 6.0, 1e-12)
assert close(area_slope, area_formula, 1e-3)

# ---- full quantum sums at the example's temperature and at 30 K
small, middle, large = lattice(40), lattice(400), lattice(1600)
u2_small, u2_middle, u2_large = (quantum_u2(s, tau)
                                 for s in (small, middle, large))
quantum_slope = (u2_large - u2_middle) / np.log(4)
assert close(quantum_slope, slope, 1e-3)
cold_slope = (quantum_u2(large, tau / 10)
              - quantum_u2(middle, tau / 10)) / np.log(4)
assert close(cold_slope, slope / 10, 3e-3)

# ---- zero temperature: finite limit, approached as 1/L
z200, z400, z800 = (quantum_u2(lattice(n), 0) for n in (200, 400, 800))
assert close((z400 - z200) / (z800 - z400), 2.0, 0.02)
zero_point_limit = 2 * z800 - z400
classical_middle = classical_u2(middle, tau)
excess = u2_middle - classical_middle
assert 0 < excess < z400

# ---- positional order: isotropy and power-law correlation
gx, gy = 2 * pi / a, -2 * pi / (root3 * a)


def g_variance(s):
    """Classical variance of G.u for each wavevector."""
    return tau * (gx**2 * s.kyy + gy**2 * s.kxx
                  - 2 * gx * gy * s.kxy) / s.det


assert close(np.sum(g_variance(middle)) / middle.n**2,
             G**2 * classical_middle / 2, 1e-8)
phase = np.repeat(2 * pi * np.arange(large.n) / large.n, large.n)[1:]
gv = g_variance(large)
log_corr = [-np.sum((1 - np.cos(r * phase)) * gv) / large.n**2
            for r in (20, 40)]
eta_sum = (log_corr[0] - log_corr[1]) / np.log(2)
assert close(eta_sum, eta, 0.01)

# ---- neighbours: bond length and direction keep finite fluctuations
bond_classical = tau * np.sum(middle.w1 * middle.kyy / middle.det) / middle.n**2
assert close(bond_classical, 2 * tau / (3 * spring) * (1 - 1 / middle.n**2),
             1e-8)


def neighbour_variances(s):
    """Quantum variances along and across a bond, mean of three bonds."""
    v_low = mode_variance(s.low, tau, h2m)
    v_high = mode_variance(s.high, tau, h2m)
    along = np.sum(s.low * v_low + s.high * v_high) / (3 * spring * s.n**2)
    whole = np.sum(s.total * (v_low + v_high)) / (3 * s.n**2)
    return along, whole - along


along_mid, across_mid = neighbour_variances(middle)
along_big, across_big = neighbour_variances(large)
assert close(along_mid, along_big, 1e-4)
assert close(across_mid, across_big, 1e-4)

# ---- neglected effect: Morse bonds in a sheet under biaxial strain
biaxial = 0.005
morse_range = 16.0                     # 1/nm
depth = spring / (2 * morse_range**2)


def morse(r):
    return depth * (1 - np.exp(-morse_range * (r - a)))**2


r0, h = a * (1 + biaxial), 1e-4
force = (morse(r0 + h) - morse(r0 - h)) / (2 * h)
stiffness = (morse(r0 + h) + morse(r0 - h) - 2 * morse(r0)) / h**2
strained = [classical_u2(lattice(n, stiffness, force / r0), tau)
            for n in (300, 600)]
strained_slope = (strained[1] - strained[0]) / np.log(2)

# ---- neglected effect: softening by out-of-plane modes of a taut sheet,
# to first order (the ripples' response to the added strain is left out)
bending = 1.0                          # eV
tension = 2 * (lam + mu) * biaxial     # eV/nm^2; biaxial is the mean bond
                                       # strain, with ripples included
soft_mu = mu * tau / (16 * pi * bending * tension)
soft_long = 3 * soft_mu
nodes, node_weights = np.polynomial.legendre.leggauss(60)
t = (nodes + 1) / 2
k2 = tension / bending * t / (1 - t)
k2_weight = node_weights / 2 * tension / bending / (1 - t)**2
angles = (np.arange(64) + 0.5) * 2 * pi / 64
direction = np.array([np.cos(angles), np.sin(angles)])


def free_energy_curvature(unit_strain):
    """Second strain derivative of the flexural free energy per area."""
    step = 0.01 * tension / mu
    change = step * (lam * np.trace(unit_strain) + 2 * mu * np.einsum(
        "ia,ij,ja->a", direction, unit_strain, direction))
    base = bending * k2[:, None] + tension
    second = (np.log(base + change) + np.log(base - change)
              - 2 * np.log(base))
    integral = np.sum(k2_weight[:, None] * second) / 2 * (2 * pi / 64)
    return tau / 2 * integral / (2 * pi)**2 / step**2


shear = free_energy_curvature(np.array([[0.0, 1.0], [1.0, 0.0]])) / 4
uniaxial = free_energy_curvature(np.array([[1.0, 0.0], [0.0, 0.0]]))
assert close(-shear / mu, soft_mu, 5e-3)
assert close(-uniaxial / (lam + 2 * mu), soft_long, 5e-3)
soft_S = 1 / (mu * (1 - soft_mu)) + 1 / ((lam + 2 * mu) * (1 - soft_long))

# ---- neglected effects: real elastic constants, optical modes, hot chip
rough_mu, rough_long = 900.0, 2100.0   # eV/nm^2, rough graphene values
rough_S = 1 / rough_mu + 1 / rough_long
optical_energy = 0.2                   # eV, rough
atom_h2m = hbar2_over_mass(mass_u / 2)
# two optical directions, each atom carrying half of each mode
optical_u2 = mode_variance(optical_energy**2 / atom_h2m, tau, atom_h2m)
hot_u2 = quantum_u2(middle, kB * 400.0)


# ---- extrapolation by the logarithmic law
def law(size):
    return u2_large + slope * np.log(size / (large.n * a))


def log10_size(target_u2):
    return np.log10(large.n * a) + (target_u2 - u2_large) / slope / np.log(10)


def order(u2):
    return np.exp(-G**2 * u2 / 4)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("lattice spacing a", a, "nm")
show("spring stiffness", spring, "eV/nm^2")
show("cell mass", mass_u, "u")
show("temperature", temperature, "K")
show("tau = k_B T", tau, "eV")
show("mu = lambda", mu, "eV/nm^2")
show("lambda + 2 mu", lam + 2 * mu, "eV/nm^2")
show("S", S, "nm^2/eV")
show("slope of <u^2> per unit ln L", slope, "nm^2")
show("slope from quantum sums, 300 K", quantum_slope, "nm^2")
show("slope from quantum sums, 30 K", cold_slope, "nm^2")
show("clamped hexagon slope / formula", clamped_ratio, "", 5)
show("lambda = 6 mu lattice slope / formula", area_slope / area_formula, "", 6)
show("thermal length hbar c_T/tau", np.sqrt(mu * cell_area * h2m) / tau, "nm")
show("zero-point <u^2>, infinite sheet", zero_point_limit, "nm^2")
show("classical <u^2>, L = 100 nm", classical_middle, "nm^2")
for size, value in ((small.n * a, u2_small), (middle.n * a, u2_middle),
                    (large.n * a, u2_large)):
    show(f"quantum <u^2>, L = {size:.0f} nm", value, "nm^2")
show("rms u, L = 100 nm", np.sqrt(u2_middle), "nm")
show("same rms u", 10 * np.sqrt(u2_middle), "angstrom")
show("constant b in slope*(ln(L/a)+b)", u2_large / slope - np.log(large.n))
show("law <u^2>, L = 1 mm", law(1e6), "nm^2")
show("law <u^2>, L = 300 mm", law(3e8), "nm^2")
show("law rms u, L = 300 mm", np.sqrt(law(3e8)), "nm")
show("same rms u", 10 * np.sqrt(law(3e8)), "angstrom")
show("reciprocal vector G", G, "1/nm")
show("exponent eta, formula", eta)
show("exponent eta, correlation sum", eta_sum)
show("order parameter, L = 100 nm", order(u2_middle))
show("order parameter, L = 300 mm", order(law(3e8)))
show("log10(L/nm) for rms u = 0.1 a", log10_size((0.1 * a)**2))
show("log10(L/nm) for order parameter 1/e", log10_size(4 / G**2))
show("classical rms bond stretch", np.sqrt(bond_classical), "nm")
show("quantum rms bond stretch, 100 nm", np.sqrt(along_mid), "nm")
show("quantum rms bond stretch, 400 nm", np.sqrt(along_big), "nm")
show("rms bond rotation, 100 nm", np.degrees(np.sqrt(across_mid) / a), "degree")
show("rms bond rotation, 400 nm", np.degrees(np.sqrt(across_big) / a), "degree")
show("rough graphene mu", rough_mu, "eV/nm^2")
show("rough graphene lambda + 2 mu", rough_long, "eV/nm^2")
show("slope change, rough constants", 100 * (rough_S / S - 1), "%", 3)
show("rough optical phonon energy", optical_energy, "eV")
show("optical part of <u^2> per atom", optical_u2, "nm^2", 3)
show("mean biaxial bond strain", 100 * biaxial, "%")
show("Morse range parameter", morse_range, "1/nm")
show("slope change, strained Morse bonds",
     100 * (strained_slope / slope - 1), "%", 3)
show("bending rigidity", bending, "eV")
show("tension", tension, "eV/nm^2")
show("first-order flexural softening of mu", 100 * soft_mu, "%", 3)
show("first-order flexural softening of lambda + 2 mu", 100 * soft_long, "%", 3)
show("slope change, first-order flexural softening", 100 * (soft_S / S - 1), "%", 3)
show("quantum <u^2>, L = 100 nm, 400 K", hot_u2, "nm^2")
print("all tests passed")
```

Output:

```
lattice spacing a: 0.25 nm
spring stiffness: 2000 eV/nm^2
cell mass: 24 u
temperature: 300 K
tau = k_B T: 0.02585 eV
mu = lambda: 866 eV/nm^2
lambda + 2 mu: 2598 eV/nm^2
S: 0.00154 nm^2/eV
slope of <u^2> per unit ln L: 6.335e-06 nm^2
slope from quantum sums, 300 K: 6.335e-06 nm^2
slope from quantum sums, 30 K: 6.339e-07 nm^2
clamped hexagon slope / formula: 0.99995
lambda = 6 mu lattice slope / formula: 0.999991
thermal length hbar c_T/tau: 0.3495 nm
zero-point <u^2>, infinite sheet: 2.291e-05 nm^2
classical <u^2>, L = 100 nm: 3.975e-05 nm^2
quantum <u^2>, L = 10 nm: 3.438e-05 nm^2
quantum <u^2>, L = 100 nm: 4.897e-05 nm^2
quantum <u^2>, L = 400 nm: 5.775e-05 nm^2
rms u, L = 100 nm: 0.006998 nm
same rms u: 0.06998 angstrom
constant b in slope*(ln(L/a)+b): 1.739
law <u^2>, L = 1 mm: 0.0001073 nm^2
law <u^2>, L = 300 mm: 0.0001434 nm^2
law rms u, L = 300 mm: 0.01198 nm
same rms u: 0.1198 angstrom
reciprocal vector G: 29.02 1/nm
exponent eta, formula: 0.002668
exponent eta, correlation sum: 0.002666
order parameter, L = 100 nm: 0.9897
order parameter, L = 300 mm: 0.9702
log10(L/nm) for rms u = 0.1 a: 41.49
log10(L/nm) for order parameter 1/e: 324.3
classical rms bond stretch: 0.002936 nm
quantum rms bond stretch, 100 nm: 0.00416 nm
quantum rms bond stretch, 400 nm: 0.00416 nm
rms bond rotation, 100 nm: 1.064 degree
rms bond rotation, 400 nm: 1.064 degree
rough graphene mu: 900 eV/nm^2
rough graphene lambda + 2 mu: 2100 eV/nm^2
slope change, rough constants: 3.1 %
rough optical phonon energy: 0.2 eV
optical part of <u^2> per atom: 8.72e-06 nm^2
mean biaxial bond strain: 0.5 %
Morse range parameter: 16 1/nm
slope change, strained Morse bonds: 4.97 %
bending rigidity: 1 eV
tension: 17.32 eV/nm^2
first-order flexural softening of mu: 2.57 %
first-order flexural softening of lambda + 2 mu: 7.71 %
slope change, first-order flexural softening: 4.07 %
quantum <u^2>, L = 100 nm, 400 K: 6.044e-05 nm^2
all tests passed
```
